# Choosing range and background for Fourier thickness analysis of buried epilayers

## What goes wrong with a raw transform

A rocking curve of a capped epilayer shows fringes, and a Fourier transform turns fringes into thicknesses. Take a simulated curve for 80.0 nm of GaAs on 29.9 nm of In$_{0.05}$Ga$_{0.95}$As on GaAs. Transforming the unscaled intensity, with the axis, range and window used later but no background treatment, gives peaks at 109.5, 80.2 and 25.6 nm. The last should be the buried layer, and it is 14 % too thin. Its position is not even stable: moving the start of the range between 0.03 and 0.2 nm$^{-1}$ puts it anywhere from 25.6 to 31.6 nm. Even with correct positions, nothing in the list {30, 80, 110} says which of the two shorter lengths is the cap.

Both problems are settled by four settings of the analysis: the horizontal axis, the background, the transform range and the rule that labels the peaks. This guide derives each of them. Lengths are in nm and momentum transfers in nm$^{-1}$.

## The model and its conventions

The reflection is symmetric (004), with the electric field normal to the plane of incidence. The angle $\theta$ is measured from the surface, and

$$q=\frac{4\pi}{\lambda}\sin\theta .$$

The cap has thickness $t_c$ and is of the same material as the thick substrate. The buried layer has thickness $t_b$ and is coherent: its in-plane lattice is that of the substrate. Interfaces are abrupt. Atomic planes lie $d_s$ apart in cap and substrate and $d_b$ apart in the layer, so

$$G_s=\frac{2\pi}{d_s},\qquad G_b=\frac{2\pi}{d_b},\qquad \Delta=G_s-G_b .$$

A layer under in-plane compression is stretched along the growth direction, so $\Delta>0$ and its peak lies on the low-angle side. The variable $\delta$ is $q$ measured from the substrate peak.

**One plane.** Let a plane contain $\sigma$ atoms per area, each with scattering length $-r_ef$, where $r_e$ is the classical electron radius. The specular wave is the sum of spherical waves $e^{ikr}/r$ driven with the phase $e^{ikx\cos\theta}$ of the incident beam. Since $(\nabla^2+k^2)e^{ikr}/r=-4\pi\delta^3(\mathbf r)$, the sum per unit density has the form $u(z)e^{ikx\cos\theta}$ with

$$u''+k^2\sin^2\!\theta\;u=-4\pi\,\delta(z).$$

The outgoing solution is $u=Ce^{ik\sin\theta|z|}$. Its slope jumps by $2ikC\sin\theta$ at $z=0$, which must equal $-4\pi$. Hence $C=2\pi i/(k\sin\theta)=i\lambda/\sin\theta$, and the plane reflects with amplitude

$$-ip,\qquad p=\frac{r_e\lambda\sigma f}{\sin\theta}=\frac{4\pi r_e\sigma f}{q}.$$

In the forward direction the same sum changes the transmitted wave from 1 to $1-ip_0$, where $p_0$ contains the forward scattering factor.

**The simulated curve.** To keep multiple reflections, each plane is given $r=-i\sin p\,e^{-ip_0}$ and $t=\cos p\,e^{-ip_0}$. These reduce to the first-order results above and conserve energy when $p$ and $p_0$ are real. Put the plane in the middle of a slab of height $d$. Crossing half the slab down and back gives the phase $s=e^{iqd/2}$. If the crystal below the slab reflects with amplitude $A$, the repeated reflections form a geometric series:

$$A'=s\left[r+\frac{t^2sA}{1-rsA}\right]=\frac{s\,[\,r+(t^2-r^2)sA\,]}{1-rsA}.$$

The thick substrate is the amplitude that is unchanged when one more Ga plane and one more As plane are added. Applying the map upward through layer and cap gives the reflectivity $R=|A|^2$. Complex scattering factors include absorption. This curve plays the part of the measurement.

## Why there are three peaks

Far enough from the substrate peak, each photon is scattered back once at most to a good approximation, and the amplitude is a sum over planes. In a layer with local deviation $\eta=q-2\pi/d$, successive planes differ in phase by $qd=2\pi+\eta d$, and $2\pi$ has no effect. For $N$ planes centred in their slabs, with $t=Nd$,

$$\sum_{n=0}^{N-1}e^{i\eta(n+1/2)d}=\frac{e^{i\eta d/2}(1-e^{i\eta t})}{1-e^{i\eta d}}=\frac{i(1-e^{i\eta t})}{2\sin(\eta d/2)}\simeq\frac{i}{\eta d}\,(1-e^{i\eta t}).$$

The last step has relative error about $(\eta d)^2/24$, which is below 0.2 % in the example. In cap and substrate $\eta=\delta$; in the buried layer $\eta=\delta+\Delta$.

Let $\kappa=p/d_s$ be the reflection amplitude per depth in the substrate, and $\rho$ the ratio of the layer's value to it. Write $u=e^{i\delta t_c}$ and $v=e^{i(\delta+\Delta)t_b}$. The far end of the substrate contributes nothing because of absorption. Apart from an overall sign, cap, layer and substrate add to

$$A=\frac{\kappa}{\delta}\left[(1-u)+\frac{\rho\delta}{\delta+\Delta}\,u(1-v)+uv\right].$$

Because $1-u+uv=1-u(1-v)$, this is

$$A=\frac{\kappa}{\delta}\,[\,1-g\,u(1-v)\,],\qquad g=1-\frac{\rho\delta}{\delta+\Delta}.$$

Now multiply the intensity by $\delta^2/\kappa^2$ and expand $|1-gu+guv|^2$. The squares give $1+2g^2$. The three cross terms give the fringes:

$$J=\frac{R\,\delta^2}{\kappa^2}=1+2g^2-2g\cos(\delta t_c)+2g\cos[\delta(t_c+t_b)+\Delta t_b]-2g^2\cos[\delta t_b+\Delta t_b].$$

The strain enters the cosines through the constant phase $\Delta t_b$. It does not alter the fringe frequencies in $\delta$, which are the actual thicknesses.

The physical picture is interference between three boundaries. Surface and upper interface give $t_c$; surface and lower interface give $t_c+t_b$. The two interfaces, each weaker than the surface by the factor $g$, give $t_b$ with strength $g^2$.

**Where the formula holds.** Multiple scattering corrects the substrate term by a relative amount of order $(\kappa/\delta)^2$. With $\kappa=7.4\times10^{-4}$ nm$^{-1}$ and $\delta\ge0.05$ nm$^{-1}$ this is at most about $2\times10^{-4}$. Over the range 0.05 to 1.05 nm$^{-1}$ the formula departs from the multiple-scattering curve by at most 0.025, while $J$ reaches 4.45. Close to the substrate peak the expansion fails.

## Setting 1: the axis

Use $q$, not angle. Refraction moves the substrate peak by 0.0022 nm$^{-1}$ from $G_s$; taking $\delta$ from the observed peak removes part of this. The small constant error that remains changes the phases of the fringes but not their frequencies.

Suppose instead that the angular offset $\alpha=\theta-\theta_B$ is converted linearly, $\delta_{\rm lin}=(4\pi/\lambda)\cos\theta_B\,\alpha$. To second order in $\alpha$,

$$\delta=\frac{4\pi}{\lambda}\left(\alpha\cos\theta_B-\tfrac12\alpha^2\sin\theta_B\right)=\delta_{\rm lin}\left(1-\tfrac12\alpha\tan\theta_B\right),$$

$$\frac{d\delta}{d\delta_{\rm lin}}=1-\alpha\tan\theta_B .$$

A fringe of thickness $T$ then appears at about $T(1-\bar\alpha\tan\theta_B)$, where $\bar\alpha$ is the mean offset weighted by window and fringe strength. For the 110 nm peak the predicted shift is $-0.53$ nm and the transform gives $-0.55$ nm. This exceeds every thickness error in the table below, which was obtained with the $q$ axis.

## Setting 2: the background

The factor $\delta^2/\kappa^2$ removes the steep fall of the substrate tail. An unknown intensity scale multiplies $J$ by a constant and moves no peak. What remains is the smooth part $1+2g^2$. Since

$$g=(1-\rho)+\frac{\rho\Delta}{\delta+\Delta},$$

its square contains a constant, $1/(\delta+\Delta)$ and $1/(\delta+\Delta)^2$. The background to fit is therefore

$$B(\delta)=c_0+\frac{c_1}{\delta+\Delta}+\frac{c_2}{(\delta+\Delta)^2},$$

and in this model it can represent the smooth part without error if $\Delta$ is known. Choose the coefficients by least squares with the transform window as weight. A fringe with several periods under the window is nearly orthogonal to these smooth functions, so the fit hardly removes any of it.

The value of $\Delta$ is read from the layer peak, and here the example holds a surprise: the highest point gives 0.261 nm$^{-1}$, whereas the true value is 0.301. The amplitude formula explains the difference. At $\delta=-0.261$ the layer term $-gu(1-v)$ has magnitude 8.5 and phase 0.18 rad, so it adds to the 1 from the surface, and $|A|/\kappa\simeq9.5/0.261\simeq36$. At $\delta=-0.301$ it has magnitude 9.1 but phase 2.7 rad, so it partly cancels the 1, and $|A|/\kappa\simeq8.2/0.301\simeq27$. Two things have moved the maximum. The division by $|\delta|$ already favours the side nearer the substrate ($8.5/0.261\simeq33$ against $9.1/0.301\simeq30$), and interference with the surface then selects the highest cap fringe. For the same layer under caps of 42 to 110 nm the reading lies between about 0.22 and 0.28 nm$^{-1}$, below the true value in each case.

The fitted background is then no longer exact, yet the peak heights below still agree with prediction within 0.6 %. The observed $\Delta$ is good enough for this purpose here. It should not be used to determine composition without a full simulation.

## Setting 3: side, range and window

**Side.** For $\Delta>0$ use $\delta>0$, the side away from the layer peak. There $g<1$, and $g>0$ as long as $(\rho-1)\delta<\Delta$. In the example $\rho=1.0098$, so $g$ would vanish near $0.30/0.0098\simeq31$ nm$^{-1}$, far outside the range. For a layer under in-plane tension, $\Delta<0$, and the useful side is $\delta<0$: replacing both by their magnitudes leaves $g$ unchanged.

**Window.** Over a range of width $L$ starting at $\delta_1$, take the Hann window $W=\sin^2[\pi(\delta-\delta_1)/L]$ and compute

$$S(T)=\frac{2\left|\int W\,(J-B)\,e^{i\delta T}\,d\delta\right|}{\int W\,d\delta}.$$

Consider an isolated fringe $2g\cos(\delta T_0+\varphi)$. Half of it, $g\,e^{-i(\delta T_0+\varphi)}$, combines with $e^{i\delta T}$ to give an integral obeying

$$\left|\int W g\,e^{i\delta(T-T_0)}d\delta\right|\le\int W g\,d\delta ,$$

with equality at $T=T_0$. The slow fall of $g$ changes the shape of the peak but does not move it. Its height is $2\langle g\rangle$, where $\langle\,\rangle$ is the average weighted by $W$. Errors in position come from the tails of other peaks, including the other half of each cosine, and from departures from the model.

**Width.** About its centre the window is $\tfrac12+\tfrac12\cos(ay)$ with $a=2\pi/L$. Its transform at $x=T-T_0$ is

$$\sin\frac{xL}{2}\left[\frac1x-\frac{x}{x^2-a^2}\right]=-\frac{a^2\sin(xL/2)}{x(x^2-a^2)} .$$

The zero of the sine at $x=a$ is cancelled by the denominator, so the first zero is at $x=2a=4\pi/L$. The gaps between zero and the three thicknesses are set by the thinner layer and by the difference of the two. A starting rule for constant $g$ is therefore

$$L>\frac{4\pi}{\min(t_b,\,t_c,\,|t_c-t_b|)} .$$

This puts each peak beyond the first zero of its neighbour. It is a lower bound, not a guarantee of accuracy, because $g$ varies and the lobes still overlap at the limit. In the example, a range starting at 0.05 nm$^{-1}$ with $L$ at the limit would give about 35 nm for the 29.9 nm layer, so use a clearly larger $L$.

**Ends.** The lower end should satisfy $\delta_1\gg\kappa$. The upper end is set by counting, since the reflectivity falls roughly as $\kappa^2/\delta^2$. In the example it is $7.1\times10^{-7}$ at 1.05 nm$^{-1}$. With $10^8$ incident photons per point that is 71 counts, or 12 % noise in one point.

## Setting 4: the labels

The longest thickness is the sum, and it should equal the other two added together. Exchanging $t_c$ and $t_b$ leaves all three positions unchanged, but the heights can tell them apart:

$$S_{\rm cap}=S_{\rm sum}=2\langle g\rangle,\qquad S_{\rm buried}=2\langle g^2\rangle .$$

When $0<g<1$ throughout the window, $\langle g^2\rangle<\langle g\rangle$. Of the two shorter thicknesses, the one with the lower peak is the buried layer. The rule requires three resolved peaks, cap and substrate of one material, and a surface that is not much rougher than the interfaces. Surface roughness weakens the cap and sum peaks but not the buried peak, so strong roughness can reverse the order. In the example, Gaussian surface heights averaged in amplitude do so near 3 nm rms.

**Nearly matched layers.** If $|\Delta|/\delta$ is much smaller than both 1 and $|1-\rho|$ over the range, $g\simeq1-\rho$. Fringes then come from the contrast in scattering rather than from strain, and the buried peak is lower than the cap peak by the factor $|1-\rho|$. For $\rho=0.9$ it would have a tenth of the height. It may be lost in noise, and $t_b$ must then come from the sum minus the cap. If $\Delta=0$ and $\rho=1$ together, the fringes vanish.

**Equal thicknesses.** When $t_c\simeq t_b$, two terms with different phases and different envelopes share one frequency, and the inequality for an isolated fringe no longer protects the position. A stack of 49.75 and 49.80 nm gives two peaks, at 49.2 and 99.6 nm. The sum is right, while the merged peak is about 0.6 nm low.

## The example in numbers

The in-plane misfit of the layer is 0.358 %. With no stress along the growth direction, $C_{11}e_\perp+2C_{12}e_\parallel=0$. The layer is compressed by $e_\parallel=-0.358\,\%$, and $C_{12}/C_{11}=0.45$ gives $e_\perp=0.9\times0.358\,\%$. Relative to GaAs the spacing grows by $1.9\times0.358\,\%\simeq0.68\,\%$. With $G_s=44.46$ nm$^{-1}$,

$$\Delta=44.46\times\frac{0.0068}{1.0068}\simeq0.30\ \text{nm}^{-1}.$$

Across the range $g$ falls from 0.855 to 0.215. The width $L=1.0$ nm$^{-1}$ puts the first zero at 12.6 nm, and the smallest gap between peaks is 29.9 nm.

| Peak | True (nm) | Found (nm) | Height | Predicted |
|---|---|---|---|---|
| Cap | 79.99 | 80.06 | 0.734 | 0.730 |
| Buried | 29.88 | 29.89 | 0.282 | 0.283 |
| Sum | 109.87 | 109.84 | 0.733 | 0.730 |

Of the two shorter thicknesses, 30 nm has the lower peak and is correctly labelled as buried. The sum minus the cap gives $109.84-80.06=29.78$ nm, which is 0.10 nm low.

The labelling was also tested with the roles reversed, a 29.96 nm cap on a 79.97 nm layer. The positions are nearly the same, but now the 30 nm peak has height 0.735 and the 80 nm peak 0.281. The rule returns a cap of 30.0 nm and a buried layer of 79.8 nm.

## What a real measurement adds

**Counting noise.** Sixty noisy curves with $10^8$ incident photons per point, no detector background, and axis and $\Delta$ held at their noise-free values give standard deviations of 0.04 nm for the cap and 0.03 nm for the sum. In these runs the buried peak scatters by 0.14 nm, the sum minus the cap by 0.04 nm. Sixty runs fix such spreads only roughly: a series of 480 curves gives 0.11 and 0.05 nm. The difference is the steadier estimate of $t_b$, but its offset of $-0.10$ nm remains.

**Angular blur.** Averaging a fringe over a Gaussian spread $\sigma_q$ multiplies it by $e^{-\sigma_q^2T^2/2}$. A width of 12 arcsec at half maximum gives $\sigma_q\simeq0.0017$ nm$^{-1}$ and a factor 0.983 at 110 nm, as the blurred simulation confirms. Blur weakens thick layers first. Since the exponent grows as $T^2$, heights must be corrected before labelling if blur is strong.

**Graded interfaces.** During growth some indium moves up into each new monolayer. With a fraction of 0.8, a rough typical value that depends on growth temperature, the mean displacement is $\ell=1.13$ nm. Cap and sum both come out 0.63 to 0.64 nm smaller, while $t_b$ changes by 0.02 nm, because both interfaces move together. The shift is less than $\ell$. For an exponential profile probed at a fixed rate $\eta$, the interface factor is $1/(1+i\eta\ell)$, whose phase $-\arctan(\eta\ell)$ has slope $-\ell/(1+\eta^2\ell^2)$. Taking $\eta$ between $\delta$ and $\delta+\Delta$ near the middle of the weighted range gives 0.6 to 0.85 nm. This is an estimate, since the true rate changes through the profile.

**Relaxation.** Coherence can be lost by dislocations. In an isotropic layer of thickness $h$ and shear modulus $\mu$, the misfit stress is $2\mu f_m(1+\nu)/(1-\nu)$. It pulls on a 60° dislocation with the force $\mu f_m bh(1+\nu)/(1-\nu)$, because only half of the Burgers length acts along the misfit direction. The line tension, taken as given from isotropic elasticity, is $\mu b^2(1-\nu/4)[\ln(h/b)+1]/[4\pi(1-\nu)]$. Setting the two equal at $h=h_c$ yields

$$h_c=\frac{b(1-\nu/4)}{4\pi f_m(1+\nu)}\left[\ln\frac{h_c}{b}+1\right],$$

where $f_m$ is the misfit, $b=0.400$ nm the Burgers length and $\nu=0.31$ Poisson's ratio. The result is 34 nm for the layer before it is capped, only slightly above its 29.9 nm. The estimate permits coherence but does not guarantee it.

**Comparison with devices.** The lattice, elastic and scattering data are rough typical values for InGaAs on GaAs. The layer is not a typical transistor channel or quantum well: those are often nearer 10 nm thick, with more indium. A 10 nm layer would need $L>4\pi/10\simeq1.3$ nm$^{-1}$ by the starting rule, hence a scan into weaker intensity. At $L=1.3$ nm$^{-1}$, under an 80 nm cap, such a layer still reads 0.5 to 0.8 nm too thick, so in practice the range must be wider. Of the effects sized here, segregation breaks the model most clearly. It moves the apparent cap thickness by about 0.6 nm, several times the error of the transform itself. Wafer curvature, lateral thickness variation, thermal diffuse scattering and the angular change of the scattering factors are left out. Hundredths of a nanometre in the table therefore measure the algorithm, not the accuracy to expect from a wafer. The remaining values are in the numerical output.

## Numbers as computed

```
wavelength 0.15406 nm; indium fraction 0.05
lattice constants GaAs 0.5653 nm, InAs 0.6058 nm
C12/C11 0.45; in-plane misfit 0.358 %
layer expansion along growth 0.681 %
plane spacing GaAs 0.14133 nm, layer 0.14229 nm
Bragg angle 33.028 deg; G_s 44.459 1/nm
Delta true 0.3005 1/nm, read from curve 0.2605 1/nm
rho 1.0098; kappa at Bragg angle 7.407e-04 1/nm
refraction shift of substrate peak 0.00219 1/nm
scan step 0.001 deg; points in window 843
window delta 0.05 to 1.05 1/nm
first zero of Hann lobe 12.57 nm
reflectivity: peak 0.938, window end 7.13e-07
g in window: 0.855 down to 0.215
plane-sum relative error 0.0077
largest |J simulated - J formula| 0.0245
largest J in window 4.452
monolayers: cap 283, buried 105
cap: true 79.990 nm, found 80.058 nm, height 0.7344, predicted 0.7304
buried: true 29.880 nm, found 29.891 nm, height 0.2820, predicted 0.2826
sum: true 109.870 nm, found 109.837 nm, height 0.7331, predicted 0.7304
sum minus cap 29.778 nm
closure sum - cap - buried -0.113 nm
exchanged stack true: cap 29.961, buried 79.965 nm
exchanged stack found: cap 29.997 nm, buried 79.843 nm
exchanged heights: cap 0.7350, buried 0.2806
equal stack true: cap 49.75 nm, buried 49.80 nm
equal stack peaks (nm): 99.56, 49.17
raw intensity peaks, nm (relative height): 109.53 (1.00), 80.15 (0.98), 25.63 (0.47)
linear angle scale: sum shifts -0.545 nm, predicted -0.532 nm
incident photons per point 1e+08; noise runs 60
noise scatter: cap 0.035, buried 0.139, sum 0.030, sum-cap 0.041 nm
blur 12 arcsec FWHM: sum height ratio 0.9832, predicted 0.9829
segregation fraction 0.80, mean displacement 1.131 nm
segregation shifts: cap -0.634, buried 0.015, sum -0.639 nm
Poisson ratio 0.310; Burgers length 0.3997 nm
critical thickness estimate 34.0 nm
```
